# Six Alternating Polar Domains Around a Trimer Vortex in Hexagonal Manganites: a numerical check

```python
"""
Result under test: the energy per cell
  f = a Q^2/2 + b Q^4/4 + Q^6 (c + c6 cos 6phi)/6
      - g P Q^3 cos 3phi + gp Q^2 P^2/2 + aP P^2/2
has, for c6 below a threshold, six minima phi = n pi/3 with P = (-1)^n P0,
and, for the parameters used here, a vortex of phi is surrounded by six
domains of alternating P.
Q, phi: trimer amplitude (angstrom) and phase; P: polar amplitude (angstrom).
psi = Q exp(i phi); q = Q^2; s: gradient stiffness of psi (eV);
A: effective sixfold anisotropy after P has been minimized out.
"""
import itertools
import numpy as np
from scipy.constants import e as e_charge
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq, fsolve, minimize

a, b, c, c6 = -2.0, 2.0, 1.0, 0.2
g, gp, aP, s = 1.0, 4.0, 1.0, 10.0
charge, volume = 10.0, 400.0      # effective charge (e), cell volume (A^3)
rng = np.random.default_rng(4)

# ---------- invariants, from the action on the three displacements ----------
def invariant_values(m, k, points):
    """Group averages of x^i y^(m-i) P^k at the given points (x, y, P)."""
    ang = 2*np.pi*np.arange(3)/3
    x, y, p = points.T
    u = np.outer(x, np.cos(ang)) - np.outer(y, np.sin(ang))
    total = np.zeros((len(x), m + 1))
    for perm in itertools.permutations(range(3)):
        for sign in (1, -1):
            v = sign*u[:, perm]
            X = 2/3*v @ np.cos(ang)
            Y = -2/3*v @ np.sin(ang)
            for i in range(m + 1):
                total[:, i] += X**i*Y**(m - i)*(sign*p)**k/12
    return total

pts = rng.uniform(-1, 1, (40, 3))
def count(m, k):
    return int(np.linalg.matrix_rank(invariant_values(m, k, pts), tol=1e-9))

linear_counts = [count(m, 1) for m in range(4)]
pure_counts = [count(m, 0) for m in range(1, 7)]
assert linear_counts == [0, 0, 0, 1]
assert pure_counts == [0, 1, 0, 1, 0, 2]
z = pts[:, 0] + 1j*pts[:, 1]
cubic = (z**3).real*pts[:, 2]
both = np.column_stack([invariant_values(3, 1, pts), cubic])
assert np.linalg.matrix_rank(both, tol=1e-9) == 1
sixth = np.column_stack([invariant_values(6, 0, pts), abs(z)**6, (z**6).real])
assert np.linalg.matrix_rank(sixth, tol=1e-9) == 2
u_sites = np.array([(z*np.exp(2j*np.pi*j/3)).real for j in range(3)])
assert np.allclose(u_sites.sum(0), 0)
assert np.allclose((u_sites**3).sum(0), 0.75*(z**3).real)

# ---------- homogeneous minima ----------
def landau(v, aniso):
    x, y, p = v
    Q, phi = np.hypot(x, y), np.arctan2(y, x)
    return (a*Q**2/2 + b*Q**4/4 + Q**6*(c + aniso*np.cos(6*phi))/6
            - g*p*Q**3*np.cos(3*phi) + gp*Q**2*p**2/2 + aP*p**2/2)

def A_of(q, aniso):
    return g**2/(4*(aP + gp*q)) - aniso/6

def q_polar(aniso):
    return brentq(lambda q: a + b*q + (c + aniso)*q**2
                  - g**2*q**2*(3*aP + 2*gp*q)/(aP + gp*q)**2, 1e-6, 3)

def q_nonpolar(aniso):
    return brentq(lambda q: a + b*q + (c - aniso)*q**2, 1e-6, 3)

def polar_point(aniso):
    q = q_polar(aniso)
    return np.array([np.sqrt(q), 0, g*q**1.5/(aP + gp*q)])

def nonpolar_point(aniso):
    Q = np.sqrt(q_nonpolar(aniso))
    return np.array([Q*np.cos(np.pi/6), Q*np.sin(np.pi/6), 0])

def search_minima(aniso):
    found = []
    for t in 2*np.pi*(np.arange(48) + 0.3)/48:
        Q = rng.uniform(0.5, 1.2)
        start = [Q*np.cos(t), Q*np.sin(t), rng.uniform(-0.2, 0.2)]
        r = minimize(landau, start, args=(aniso,), method="BFGS",
                     options={"gtol": 1e-7})
        found.append([r.fun, *r.x])
    found = np.array(found)
    return found[found[:, 0] < found[:, 0].min() + 1e-6]

q0 = q_polar(c6)
Q0, A0 = np.sqrt(q0), A_of(q0, c6)
P0 = g*Q0**3/(aP + gp*q0)
low = search_minima(c6)
phase = np.arctan2(low[:, 2], low[:, 1])
index = np.rint(3*phase/np.pi).astype(int) % 6
assert set(index) == set(range(6))
assert np.max(abs(np.sin(3*phase))) < 1e-3
assert np.max(abs(low[:, 3] - P0*(-1.0)**index)) < 1e-4
assert np.max(abs(np.hypot(low[:, 1], low[:, 2]) - Q0)) < 1e-4
domains = [low[np.where(index == n)[0][0]] for n in range(6)]

c6_high = 0.6
high = search_minima(c6_high)
phase_high = np.arctan2(high[:, 2], high[:, 1])
assert np.max(abs(np.cos(3*phase_high))) < 1e-3
assert np.max(abs(high[:, 3])) < 1e-4
assert len(set(np.floor(3*phase_high/np.pi).astype(int) % 6)) == 6

# ---------- threshold and local stability, from the full Hessian ----------
c6_equal = brentq(lambda t: landau(polar_point(t), t)
                  - landau(nonpolar_point(t), t), 0.1, 0.6)
c6_polar_limit = brentq(lambda t: A_of(q_polar(t), t), 0.1, 0.6)
c6_nonpolar_limit = brentq(lambda t: A_of(q_nonpolar(t), t), 0.1, 0.6)
assert c6_nonpolar_limit < c6_equal < c6_polar_limit

def softest(point, aniso, d=1e-3):
    H, I = np.zeros((3, 3)), np.eye(3)*d
    for i in range(3):
        for j in range(3):
            H[i, j] = sum(si*sj*landau(point + si*I[i] + sj*I[j], aniso)
                          for si in (1, -1) for sj in (1, -1))/(4*d*d)
    return np.linalg.eigvalsh(H)[0]

assert softest(polar_point(c6_equal), c6_equal) > 0
assert softest(nonpolar_point(c6_equal), c6_equal) > 0
t = 1.02*c6_polar_limit
assert softest(polar_point(t), t) < 0
t = 0.98*c6_nonpolar_limit
assert softest(nonpolar_point(t), t) < 0
barrier_fixed = 2*A0*Q0**6
barrier_free = landau(nonpolar_point(c6), c6) - landau(polar_point(c6), c6)
assert 0 < barrier_free < barrier_fixed

# ---------- improper onset: stationarity of the full energy at phi = 0 -------
def onset_P(a_small):
    def force(v):
        Q, p = v
        return [a_small*Q + b*Q**3 + (c + c6)*Q**5 - 3*g*Q**2*p + gp*Q*p**2,
                -g*Q**3 + gp*Q**2*p + aP*p]
    return fsolve(force, [np.sqrt(-a_small/b), 0.0], xtol=1e-13)[1]

exponent = np.log10(onset_P(-1e-3)/onset_P(-1e-4))
assert abs(exponent - 1.5) < 0.01

# ---------- fields: potential with P minimized out, and its gradient ---------
def polar_field(psi):
    return g*(psi**3).real/(aP + gp*abs(psi)**2)

def potential(psi):
    q = psi.real**2 + psi.imag**2
    z2 = psi*psi
    z3 = z2*psi
    R, chi = z3.real, aP + gp*q
    V = (a*q/2 + b*q*q/4 + c*q**3/6 + c6*(z3*z3).real/6 - g**2*R**2/(2*chi))
    G = ((a + b*q + c*q*q + g**2*gp*R**2/chi**2)*psi
         + c6*np.conj(z3*z2) - 3*g**2*R*np.conj(z2)/chi)
    return V, G

trial, eps = np.array([0.6 + 0.5j]), 1e-5
for direction in (1, 1j):
    slope = (potential(trial + eps*direction)[0]
             - potential(trial - eps*direction)[0])/(2*eps)
    assert abs(slope - (potential(trial)[1]*np.conj(direction)).real)[0] < 1e-7
V0 = landau(polar_point(c6), c6)

def field_energy(psi, h):
    V, G = potential(psi)
    dim = psi.ndim
    E, G = np.sum(V - V0)*h**dim, G*h**dim
    for axis in range(dim):
        d = np.diff(psi, axis=axis)
        E += s/2*np.sum(abs(d)**2)*h**(dim - 2)
        lo = [slice(None)]*dim
        hi = [slice(None)]*dim
        lo[axis], hi[axis] = slice(None, -1), slice(1, None)
        G[tuple(lo)] -= s*d*h**(dim - 2)
        G[tuple(hi)] += s*d*h**(dim - 2)
    return E, G

def relax(psi, free, h, steps):
    psi = psi.copy()
    n = int(free.sum())
    def fun(v):
        psi[free] = v[:n] + 1j*v[n:]
        E, G = field_energy(psi, h)
        return E, np.concatenate([G[free].real, G[free].imag])
    start = np.concatenate([psi[free].real, psi[free].imag])
    r = minimize(fun, start, jac=True, method="L-BFGS-B",
                 options={"maxiter": steps, "maxfun": 2*steps,
                          "ftol": 1e-14, "gtol": 1e-8})
    psi[free] = r.x[:n] + 1j*r.x[n:]
    return r.fun, psi

def relax_phase(phi, h):
    """Minimize over the phase alone at Q = Q0, with fixed end values."""
    phi = phi.copy()
    def fun(v):
        phi[1:-1] = v
        psi = Q0*np.exp(1j*phi)
        V, G = potential(psi)
        d = np.diff(phi)
        E = h*np.sum(V - V0) + s*q0/(2*h)*np.sum(d*d)
        force = h*(G*np.conj(1j*psi)).real[1:-1] - s*q0/h*np.diff(d)
        return E, force
    r = minimize(fun, phi[1:-1].copy(), jac=True, method="L-BFGS-B",
                 options={"maxiter": 4000, "maxfun": 8000,
                          "ftol": 1e-14, "gtol": 1e-8})
    phi[1:-1] = r.x
    return r.fun, phi

# ---------- single wall ----------
length = 1/(6*q0*np.sqrt(A0/s))
sigma = 4/3*q0**2*np.sqrt(s*A0)
x = np.linspace(-40, 40, 321)
h = x[1] - x[0]
ramp = np.pi/3*np.clip((x + 10)/20, 0, 1)
sigma_phase, phi_wall = relax_phase(ramp, h)
P_wall = polar_field(Q0*np.exp(1j*phi_wall))
profile_error = np.max(abs(P_wall + P0*np.tanh(x/length)))/P0
assert abs(sigma_phase/sigma - 1) < 0.005
assert profile_error < 0.02
inside = np.ones(len(x), bool)
inside[[0, -1]] = False
sigma_full, psi_wall = relax(Q0*np.exp(1j*ramp), inside, h, 3000)
assert 0.8*sigma < sigma_full < sigma
Q_wall = abs(psi_wall).min()

# ---------- a narrow wall with phase step 2 pi/3 splits ----------
xp = np.linspace(-50, 50, 201)
hp = xp[1] - xp[0]
start_pair = Q0*np.exp(1j*np.pi/3*(1 + np.tanh(xp/2)))
start_pair[0], start_pair[-1] = Q0, Q0*np.exp(2j*np.pi/3)
inside = np.ones(len(xp), bool)
inside[[0, -1]] = False
E_pair, psi_pair = relax(start_pair, inside, hp, 3000)
gap_start = hp*np.sum(polar_field(start_pair) < 0)
gap_end = hp*np.sum(polar_field(psi_pair) < 0)
P_between = polar_field(psi_pair).min()
assert gap_end > 4*length and gap_end > 2*gap_start
assert P_between < -0.9*P0

# ---------- energy of a circle on which the phase winds once ----------
ring_ratio = {}
for radius in (10, 30):
    n_pts = int(2*np.pi*radius/0.3) + 1
    step = 2*np.pi*radius/(n_pts - 1)
    E_ring, _ = relax_phase(np.linspace(0, 2*np.pi, n_pts), step)
    ring_ratio[radius] = E_ring/(6*sigma)
assert ring_ratio[10] > ring_ratio[30] > 0.995
assert ring_ratio[30] < 1.02

# ---------- random loops: sign changes of P against winding ----------
theta = 2*np.pi*(np.arange(4000) + 0.5)/4000
def sign_changes(P):
    return int(np.sum(np.sign(P) != np.sign(np.roll(P, 1))))

fewest = {}
for w in (0, 1, 2):
    counts = []
    for trial_number in range(200):
        wiggle = rng.uniform(0, 0.6)*sum(
            rng.normal()*np.sin(k*theta + rng.uniform(0, 6.28))/k
            for k in range(1, 5))
        Q = Q0*(1 + 0.4*np.sin(theta + rng.uniform(0, 6.28)))
        offset = rng.uniform(0, 6.28)
        P = polar_field(Q*np.exp(1j*(w*theta + wiggle + offset)))
        counts.append(sign_changes(P))
    assert min(counts) >= 6*w and all(n % 2 == 0 for n in counts)
    fewest[w] = min(counts)
assert fewest[1] == 6 and fewest[2] == 12

# ---------- two-dimensional vortex, winding imposed only on the edge ---------
half = 40
grid = np.arange(-half, half + 1.0)
X, Y = np.meshgrid(grid, grid, indexing="ij")
psi_start = Q0*np.tanh(np.hypot(X, Y)/3)*np.exp(1j*np.arctan2(Y, X))
free = np.zeros(X.shape, bool)
free[1:-1, 1:-1] = True
noise = rng.normal(size=X.shape) + 1j*rng.normal(size=X.shape)
psi_start[free] += 0.05*noise[free]
E_vortex, psi_vortex = relax(psi_start, free, 1.0, 900)
loop_radius = 25.0
where = [half + loop_radius*np.cos(theta), half + loop_radius*np.sin(theta)]
loop = (map_coordinates(psi_vortex.real, where, order=1)
        + 1j*map_coordinates(psi_vortex.imag, where, order=1))
turns = np.angle(np.roll(loop, -1)/loop).sum()/(2*np.pi)
P_loop = polar_field(loop)
n_loop = np.rint(3*np.angle(loop)/np.pi).astype(int) % 6
first = np.where(n_loop != np.roll(n_loop, 1))[0]
sequence = [int(n_loop[i]) for i in first]
peaks = [P_loop[n_loop == n][np.argmax(abs(P_loop[n_loop == n]))]
         for n in sequence]
core = abs(psi_vortex[half-10:half+11, half-10:half+11]).min()
assert abs(turns - 1) < 1e-6
assert len(sequence) == 6 and sign_changes(P_loop) == 6
assert all((sequence[(i+1) % 6] - sequence[i]) % 6 == 1 for i in range(6))
assert all(p*(-1)**n > 0.9*P0 for p, n in zip(peaks, sequence))
assert core < 0.3*Q0

# ---------- report ----------
to_uC = charge*e_charge/volume*1e20*100     # angstrom -> microcoulomb/cm^2
to_mJ = e_charge/volume*1e20*1000           # eV angstrom -> mJ/m^2
print(f"a = {a} eV/A^2, b = {b} eV/A^4, c = {c} eV/A^6, c' = {c6} eV/A^6")
print(f"g = {g} eV/A^4, g' = {gp} eV/A^4, a_P = {aP} eV/A^2, s = {s} eV")
print(f"effective charge = {charge} e, cell volume = {volume} A^3")
print("invariants linear in P, order 0..3 in Q:", linear_counts)
print("invariants of Q alone, order 1..6:", pure_counts)
print(f"Q0 = {Q0:.4f} A, q0 = Q0^2 = {q0:.4f} A^2")
print(f"chi = a_P + g' Q0^2 = {aP + gp*q0:.4f} eV/A^2")
print(f"A = {A0:.5f} eV/A^6, P0 = {P0:.4f} A")
print(f"polarization = {P0*to_uC:.2f} microcoulomb/cm^2")
print("direct minimization: n, phi (deg), P (A), u0 u1 u2 (A)")
for n, d in enumerate(domains):
    zz = d[1] + 1j*d[2]
    us = [(zz*np.exp(2j*np.pi*j/3)).real for j in range(3)]
    deg = np.degrees(np.angle(zz)) % 360
    deg = 0.0 if deg > 359.9 else deg
    print(f"  {n} {deg:6.1f} {d[3]:+.4f}  " + " ".join(f"{v:+.3f}" for v in us))
print(f"nonpolar check at c' = {c6_high} eV/A^6: "
      f"max |P| = {np.max(abs(high[:, 3])):.4f} A")
print(f"equal-energy threshold c' = {c6_equal:.4f} eV/A^6")
print(f"nonpolar states locally stable above c' = {c6_nonpolar_limit:.4f} eV/A^6")
print(f"polar states locally stable below c' = {c6_polar_limit:.4f} eV/A^6")
print(f"barrier, Q fixed = {1000*barrier_fixed:.2f} meV per cell")
print(f"barrier, Q relaxed = {1000*barrier_free:.2f} meV per cell")
print(f"onset exponent of P in (-a) = {exponent:.4f}")
print(f"wall length l = {length:.3f} A")
print(f"wall energy, formula = {sigma:.4f} eV A per cell = {sigma*to_mJ:.2f} mJ/m^2")
print(f"wall energy, numerical at fixed Q = {sigma_phase:.4f} eV A per cell")
print(f"largest wall profile error / P0 = {profile_error:.5f}")
print(f"wall energy, Q relaxed = {sigma_full:.4f} eV A per cell"
      f" = {sigma_full*to_mJ:.2f} mJ/m^2")
print(f"smallest Q in relaxed wall = {Q_wall:.4f} A")
print(f"2pi/3 wall: width of reversed P, start = {gap_start:.1f} A,"
      f" end = {gap_end:.1f} A")
print(f"2pi/3 wall: P in the opened domain = {P_between:+.4f} A")
for radius, ratio in ring_ratio.items():
    print(f"ring energy / (6 sigma) at radius {radius} A = {ratio:.4f}")
print("fewest sign changes of P on random loops, winding 0, 1, 2:",
      [fewest[w] for w in (0, 1, 2)])
print(f"vortex: loop radius = {loop_radius:.0f} A, winding = {turns:.4f}")
print("vortex: domain order n =", sequence)
print("vortex: peak P (A) =", " ".join(f"{p:+.4f}" for p in peaks))
print(f"vortex: smallest Q on the grid near the core = {core:.4f} A")
print("verified")
```

Printed output:

```
a = -2.0 eV/A^2, b = 2.0 eV/A^4, c = 1.0 eV/A^6, c' = 0.2 eV/A^6
g = 1.0 eV/A^4, g' = 4.0 eV/A^4, a_P = 1.0 eV/A^2, s = 10.0 eV
effective charge = 10.0 e, cell volume = 400.0 A^3
invariants linear in P, order 0..3 in Q: [0, 0, 0, 1]
invariants of Q alone, order 1..6: [0, 1, 0, 1, 0, 2]
Q0 = 0.8900 A, q0 = Q0^2 = 0.7921 A^2
chi = a_P + g' Q0^2 = 4.1684 eV/A^2
A = 0.02664 eV/A^6, P0 = 0.1691 A
polarization = 6.77 microcoulomb/cm^2
direct minimization: n, phi (deg), P (A), u0 u1 u2 (A)
  0    0.0 +0.1691  +0.890 -0.445 -0.445
  1   60.0 -0.1691  +0.445 -0.890 +0.445
  2  120.0 +0.1691  -0.445 -0.445 +0.890
  3  180.0 -0.1691  -0.890 +0.445 +0.445
  4  240.0 +0.1691  -0.445 +0.890 -0.445
  5  300.0 -0.1691  +0.445 +0.445 -0.890
nonpolar check at c' = 0.6 eV/A^6: max |P| = 0.0000 A
equal-energy threshold c' = 0.3641 eV/A^6
nonpolar states locally stable above c' = 0.3583 eV/A^6
polar states locally stable below c' = 0.3703 eV/A^6
barrier, Q fixed = 26.48 meV per cell
barrier, Q relaxed = 25.91 meV per cell
onset exponent of P in (-a) = 1.4995
wall length l = 4.076 A
wall energy, formula = 0.4318 eV A per cell = 17.30 mJ/m^2
wall energy, numerical at fixed Q = 0.4318 eV A per cell
largest wall profile error / P0 = 0.00011
wall energy, Q relaxed = 0.4228 eV A per cell = 16.93 mJ/m^2
smallest Q in relaxed wall = 0.8669 A
2pi/3 wall: width of reversed P, start = 2.5 A, end = 49.5 A
2pi/3 wall: P in the opened domain = -0.1691 A
ring energy / (6 sigma) at radius 10 A = 1.2682
ring energy / (6 sigma) at radius 30 A = 1.0017
fewest sign changes of P on random loops, winding 0, 1, 2: [0, 6, 12]
vortex: loop radius = 25 A, winding = 1.0000
vortex: domain order n = [1, 2, 3, 4, 5, 0]
vortex: peak P (A) = -0.1690 +0.1690 -0.1689 +0.1690 -0.1690 +0.1689
vortex: smallest Q on the grid near the core = 0.0000 A
verified
```
